# Optimum interlayer thickness for a pinned metal–semiconductor contact: test program

```python
"""Best insulating interlayer thickness in a metal-semiconductor contact.

Result under test: with gap-state density D0*exp(-t/lam), pinning strength
g = gamma*exp(-t/lam), barrier phi_inf + delta*g/(1+g) and tunnelling
resistance exp(beta*t), the interior minimum is
    t_best = lam*log(gamma*g_plus),
    g_plus = (A - 2 + sqrt(A*(A-4)))/2,  A = delta/(beta*lam*kT) > 4.
It is the global minimum only if t_best > 0 and it beats t = 0.
Energies are in eV and lengths in nm, unless a name says otherwise.
delta: neutral-level barrier minus unpinned barrier; gamma: pinning at t=0.
The example is Cr/SiO2/n-Si with rough, strongly pinned parameters. Its bare
barrier of 0.77 eV is above the roughly 0.6 eV reported for Cr/n-Si. Setting
phi_neutral to 0.625 eV gives 0.61 eV and a gain of only about 4.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0] * 1e9
KB = sc.k / sc.e
E_OVER_EPS0 = sc.e / sc.epsilon_0 * 1e9       # V nm

# Rough inputs for a strongly pinned contact
temperature = 300.0
work_function, affinity = 4.5, 4.05
phi_neutral = 0.80
oxide_offset, oxide_mass, oxide_eps = 3.1, 0.4, 3.9
state_density_cm2 = 3e14                      # per eV per cm^2
dipole_spacing = 0.2
donors_cm3 = 1e16
si_eps, si_mass, si_dos_mass = 11.7, 0.26, 1.08
mass_t, mass_l = 0.19, 0.98
metal_depth = 7.0
si_lattice = 0.543
oxide_density, oxide_molar_mass = 2.2, 60.08   # g/cm^3, g/mol

kT = KB * temperature
phi_inf = work_function - affinity
delta = phi_neutral - phi_inf
state_density = state_density_cm2 * 1e-14
donors = donors_cm3 * 1e-21


def decay_constant(height, mass):
    return np.sqrt(2 * mass * height / HARTREE) / BOHR


kappa = decay_constant(oxide_offset, oxide_mass)
kappa_gap = decay_constant(oxide_offset + phi_inf, oxide_mass)
beta, lam = 2 * kappa, 1 / (2 * kappa_gap)
gamma = E_OVER_EPS0 * state_density * dipole_spacing


def larger_root(a):
    return (a - 2 + np.sqrt(a * (a - 4))) / 2


def log_gain(a, strength, beta_lam):
    """Log of resistance at t=0 over that at the interior minimum."""
    gp = larger_root(a)
    return beta_lam * (a * (strength / (1 + strength) - 1 / (1 + gp))
                       - np.log(strength * gp))


def best_thickness(dlt, thermal, rate, length, strength):
    a = dlt / (rate * length * thermal)
    if a <= 4:
        return 0.0
    t = length * np.log(strength * larger_root(a))
    return t if t > 0 and log_gain(a, strength, rate * length) > 0 else 0.0


semi_nc = 2 * (si_dos_mass * sc.m_e * sc.k * temperature
               / (2 * np.pi * sc.hbar**2))**1.5 * 1e-27
fermi_depth = kT * np.log(semi_nc / donors)


def depletion_charge(phi, doping):
    bending = np.maximum(phi - fermi_depth, 0)
    return np.sqrt(2 * si_eps * doping * bending / E_OVER_EPS0)


def solve_barrier(density, spacing, unpinned, neutral, doping=0.0):
    """Bisection of the interface charge balance."""
    shape = np.broadcast(density, spacing).shape
    low, high = np.full(shape, -1.0), np.full(shape, 3.0)
    for _ in range(52):
        mid = (low + high) / 2
        charge = density * (neutral - mid) - depletion_charge(mid, doping)
        positive = mid - unpinned - E_OVER_EPS0 * spacing * charge > 0
        high = np.where(positive, mid, high)
        low = np.where(positive, low, mid)
    return (low + high) / 2


def scanned_minimum(b, beta_lam, strength):
    """Global minimum in units of lam, from charge balance and a scan."""
    x = np.linspace(0, 12, 6001)
    density = strength / (E_OVER_EPS0 * dipole_spacing) * np.exp(-x)
    phi = solve_barrier(density, dipole_spacing, 0.0, b * kT)
    return x[np.argmin(phi / kT + beta_lam * x)], x[1]


# Closed form against direct minimization, with and without an optimum
rng = np.random.default_rng(4)
interior = none = 0
for _ in range(160):
    b, bl = rng.uniform(2, 40), rng.uniform(0.3, 3)
    strength = 10**rng.uniform(-0.7, 2)
    found, step = scanned_minimum(b, bl, strength)
    predicted = best_thickness(b * kT, kT, bl, 1.0, strength)
    assert abs(found - predicted) < 2 * step
    interior += predicted > 0
    none += predicted == 0
assert interior > 20 and none > 20

# Payoff threshold tested from both sides
beta_lam = beta * lam
a_value = delta / (beta_lam * kT)
a_pay = brentq(lambda a: log_gain(a, gamma, beta_lam), 4.0, 50.0)
assert scanned_minimum(0.98 * a_pay * beta_lam, beta_lam, gamma)[0] == 0
assert scanned_minimum(1.02 * a_pay * beta_lam, beta_lam, gamma)[0] > 0

# Example from the closed form
g_plus = larger_root(a_value)
g_best = 1 / g_plus
t_best = best_thickness(delta, kT, beta, lam, gamma)
assert t_best > 0


def barrier(t):
    g = gamma * np.exp(-t / lam)
    return phi_inf + delta * g / (1 + g)


def log_resistance(t):
    return barrier(t) / kT + beta * t


residual = barrier(t_best) - phi_inf
assert abs(residual - beta_lam * kT * (1 + g_best)) < 1e-10
curvature = beta / lam * (1 - g_best) / (1 + g_best)
h = 1e-4
numeric_curvature = (log_resistance(t_best + h) + log_resistance(t_best - h)
                     - 2 * log_resistance(t_best)) / h**2
assert abs(numeric_curvature / curvature - 1) < 1e-3


def above_twofold(t):
    return log_resistance(t) - log_resistance(t_best) - np.log(2)


window_low = brentq(above_twofold, 0, t_best)
window_high = brentq(above_twofold, t_best, t_best + 1)

# Thermal flux over six ellipsoidal valleys on a (001) face
valley_factor = 2 * mass_t + 4 * np.sqrt(mass_t * mass_l)
tau = kT / HARTREE


def valley_conductance(m_normal, m_a, m_b):
    scale = np.sqrt(m_normal * tau)
    flux = quad(lambda y: scale**2 * y / m_normal * np.exp(-y*y/2), 0, 12)[0]
    sides = 1.0
    for m in (m_a, m_b):
        sides *= np.sqrt(m*tau) * quad(lambda y: np.exp(-y*y/2), -12, 12)[0]
    return flux * sides / (4 * np.pi**3 * tau)


flux_sum = (2 * valley_conductance(mass_l, mass_t, mass_t)
            + 4 * valley_conductance(mass_t, mass_t, mass_l))
richardson = (4 * np.pi * sc.m_e * sc.e * sc.k**2 / sc.h**3
              * valley_factor * 1e-4)         # A cm^-2 K^-2
rho_prefactor = KB / (richardson * temperature)
area_cm2 = (BOHR * 1e-7)**2
flux_si = flux_sum * sc.e**2 / sc.hbar / area_cm2
assert abs(flux_si * rho_prefactor - 1) < 1e-6
rho_zero = rho_prefactor * np.exp(log_resistance(0))
rho_best = rho_prefactor * np.exp(log_resistance(t_best))
gain = rho_zero / rho_best
assert abs(np.log(gain) - log_gain(a_value, gamma, beta_lam)) < 1e-9


def tail_weight(t):
    """Gap-state weight in silicon per unit metal amplitude."""
    matrix = np.array([[0, oxide_mass],
                       [2 * (oxide_offset + phi_inf) / HARTREE, 0]])
    slope = -np.sqrt(2 * phi_inf / HARTREE / si_mass)
    psi, current = expm(-matrix * t / BOHR) @ np.array([1.0, slope])
    metal_speed = np.sqrt(2 * metal_depth / HARTREE)
    return 1 / (psi**2 + (current / metal_speed)**2)


def mean_transmission(t, phi, order=40):
    """Thermal average of wave-matched transmission through the oxide."""
    x, weight = np.polynomial.laguerre.laggauss(order)
    energy = x * kT / HARTREE
    t, phi = np.atleast_1d(t)[:, None], np.atleast_1d(phi)[:, None]
    height = (oxide_offset - (phi - phi_inf) / 2) / HARTREE - energy
    q = np.sqrt(2 * oxide_mass * height + 0j)
    c, s = np.cosh(q * t / BOHR), np.sinh(q * t / BOHR)
    v_semi = np.sqrt(2 * energy / si_mass)
    v_metal = np.sqrt(2 * ((metal_depth + phi) / HARTREE + energy))
    psi = c - oxide_mass / q * s * 1j * v_metal
    current = c * 1j * v_metal - q / oxide_mass * s
    incoming = (psi + current / (1j * v_semi)) / 2
    reflected = (psi - current / (1j * v_semi)) / 2
    passed = v_metal / v_semi / abs(incoming)**2
    assert np.allclose(passed + abs(reflected / incoming)**2, 1, atol=1e-7)
    return passed @ weight


# Both exponential rates from wave matching
tail_rate = np.log(tail_weight(0.3) / tail_weight(0.6)) / 0.3
pair = mean_transmission(np.array([0.3, 0.6]), np.full(2, phi_inf))
tunnel_rate = np.log(pair[0] / pair[1]) / 0.3
assert abs(tail_rate * lam - 1) < 0.05
assert abs(tunnel_rate / beta - 1) < 0.05


def reference_model(points, order):
    t = np.linspace(0, 1.2, points)
    tail = np.array([tail_weight(v) for v in t]) / tail_weight(0)
    phi = solve_barrier(state_density * tail, dipole_spacing + t / oxide_eps,
                        phi_inf, phi_neutral, donors)
    log_rho = phi / kT - np.log(mean_transmission(t, phi, order))
    i = np.argmin(log_rho)
    return t[i], np.exp(log_rho[0] - log_rho[i]), phi[i], \
        rho_prefactor * np.exp(log_rho[i])


t_ref, gain_ref, phi_ref, rho_ref = reference_model(1201, 40)
t_fine, gain_fine, _, _ = reference_model(2401, 80)
assert abs(t_ref - t_fine) < 0.003
assert abs(gain_ref / gain_fine - 1) < 0.02
assert abs(t_ref / t_best - 1) < 0.25         # estimate-level agreement
assert 0.2 < gain_ref / gain < 5              # prefactors are of order one

# Sizes of neglected effects
sheet = depletion_charge(barrier(t_best), donors)
semi_field = E_OVER_EPS0 * sheet / si_eps
image_lowering = np.sqrt(E_OVER_EPS0 * semi_field / (4 * np.pi * si_eps))
depletion_drop = E_OVER_EPS0 * sheet * (dipole_spacing + t_best / oxide_eps)
e00 = HARTREE / 2 * np.sqrt(4*np.pi*donors*BOHR**3 / (si_mass*si_eps))
oxide_field = residual / t_best * 10          # MV/cm, whole drop in oxide
k_parallel = 0.85 * 2 * np.pi / si_lattice
kappa_side = np.hypot(kappa, k_parallel)
side_factor = np.exp(-2 * (kappa_side - kappa) * t_best)
valley_loss = valley_factor / (2 * mass_t + 4 * np.sqrt(mass_t * mass_l)
                               * side_factor)
t_hot = best_thickness(delta, KB * 398, beta, lam, gamma)
t_few = best_thickness(delta, kT, beta, lam, gamma / 3)
t_many = best_thickness(delta, kT, beta, lam, gamma * 3)
low_beta = 2 * decay_constant(oxide_offset - 1, oxide_mass)
low_lam = 1 / (2 * decay_constant(oxide_offset - 1 + phi_inf, oxide_mass))
t_low = best_thickness(delta, kT, low_beta, low_lam, gamma)
layer = (oxide_molar_mass / (oxide_density * sc.N_A))**(1/3) * 1e7


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Temperature", temperature, "K")
show("Thermal energy", kT, "eV")
show("Cr work function, rough", work_function, "eV")
show("Si electron affinity, rough", affinity, "eV")
show("Unpinned barrier", phi_inf, "eV")
show("Neutral-level barrier, rough", phi_neutral, "eV")
show("Removable barrier delta", delta, "eV")
show("Oxide conduction offset, rough", oxide_offset, "eV")
show("Oxide tunnelling mass, rough", oxide_mass, "electron masses")
show("Oxide relative permittivity, rough", oxide_eps)
show("Gap-state density, rough", state_density_cm2, "eV^-1 cm^-2")
show("Dipole spacing, rough", dipole_spacing, "nm")
show("Donor density", donors_cm3, "cm^-3")
show("Si average mass, rough", si_mass, "electron masses")
show("Metal band depth, rough", metal_depth, "eV")
show("Tunnelling rate beta", beta, "nm^-1")
show("Gap-state decay length lambda", lam, "nm")
show("Product beta*lambda", beta_lam)
show("Initial pinning gamma", gamma)
show("Control number A", a_value)
show("Larger root g_plus", g_plus)
show("Pinning at optimum g", g_best)
show("Optimum thickness", t_best, "nm")
show("Large-A thickness lambda*ln(gamma*A)", lam*np.log(gamma*a_value), "nm")
show("Molecular layer thickness, from density", layer, "nm")
show("Barrier without interlayer", barrier(0), "eV")
show("Barrier at optimum", barrier(t_best), "eV")
show("Residual pinning at optimum", residual, "eV")
show("Tunnelling penalty exp(beta*t)", np.exp(beta * t_best))
show("Valley factor of Richardson constant", valley_factor)
show("Effective Richardson constant", richardson, "A cm^-2 K^-2")
show("Resistivity prefactor", rho_prefactor, "ohm cm^2")
show("Contact resistivity without interlayer", rho_zero, "ohm cm^2")
show("Contact resistivity at optimum", rho_best, "ohm cm^2")
show("Resistance reduction factor", gain)
show("Curvature of log resistance", curvature, "nm^-2")
show("Twofold window, lower end", window_low, "nm")
show("Twofold window, upper end", window_high, "nm")
show("Payoff threshold in A", a_pay)
show("Smallest delta that pays", a_pay * beta_lam * kT, "eV")
show("Wave-matched gap-state decay rate", tail_rate, "nm^-1")
show("Wave-matched tunnelling rate", tunnel_rate, "nm^-1")
show("Reference-model optimum", t_ref, "nm")
show("Reference-model barrier", phi_ref, "eV")
show("Reference-model resistivity", rho_ref, "ohm cm^2")
show("Reference-model reduction factor", gain_ref)
show("Thickness shift on refinement", abs(t_fine - t_ref), "nm", 2)
show("Relative gain shift on refinement", abs(gain_fine/gain_ref-1), "", 2)
show("Image-force lowering at optimum, oxide ignored", image_lowering, "eV", 3)
show("Depletion-charge drop at optimum, upper bound", depletion_drop, "eV", 3)
show("Depletion tunnelling energy E00", e00, "eV", 3)
show("Oxide field at optimum, upper bound", oxide_field, "MV/cm", 3)
show("Current loss if parallel momentum is kept, gap states unchanged", valley_loss, "times", 3)
show("Optimum at 398 K", t_hot, "nm")
show("Optimum, gap-state density / 3", t_few, "nm")
show("Optimum, gap-state density x 3", t_many, "nm")
show("Optimum, oxide offset lower by 1 eV", t_low, "nm")
print("verified")
```

Output:

```
Temperature: 300 K
Thermal energy: 0.02585 eV
Cr work function, rough: 4.5 eV
Si electron affinity, rough: 4.05 eV
Unpinned barrier: 0.45 eV
Neutral-level barrier, rough: 0.8 eV
Removable barrier delta: 0.35 eV
Oxide conduction offset, rough: 3.1 eV
Oxide tunnelling mass, rough: 0.4 electron masses
Oxide relative permittivity, rough: 3.9
Gap-state density, rough: 3e+14 eV^-1 cm^-2
Dipole spacing, rough: 0.2 nm
Donor density: 1e+16 cm^-3
Si average mass, rough: 0.26 electron masses
Metal band depth, rough: 7 eV
Tunnelling rate beta: 11.41 nm^-1
Gap-state decay length lambda: 0.0819 nm
Product beta*lambda: 0.9345
Initial pinning gamma: 10.86
Control number A: 14.49
Larger root g_plus: 12.41
Pinning at optimum g: 0.0806
Optimum thickness: 0.4016 nm
Large-A thickness lambda*ln(gamma*A): 0.4143 nm
Molecular layer thickness, from density: 0.3566 nm
Barrier without interlayer: 0.7705 eV
Barrier at optimum: 0.4761 eV
Residual pinning at optimum: 0.02611 eV
Tunnelling penalty exp(beta*t): 97.69
Valley factor of Richardson constant: 2.106
Effective Richardson constant: 253.1 A cm^-2 K^-2
Resistivity prefactor: 1.135e-09 ohm cm^2
Contact resistivity without interlayer: 9966 ohm cm^2
Contact resistivity at optimum: 11.04 ohm cm^2
Resistance reduction factor: 902.5
Curvature of log resistance: 118.5 nm^-2
Twofold window, lower end: 0.3054 nm
Twofold window, upper end: 0.5316 nm
Payoff threshold in A: 5.232
Smallest delta that pays: 0.1264 eV
Wave-matched gap-state decay rate: 12.22 nm^-1
Wave-matched tunnelling rate: 11.28 nm^-1
Reference-model optimum: 0.44 nm
Reference-model barrier: 0.4674 eV
Reference-model resistivity: 14.84 ohm cm^2
Reference-model reduction factor: 2052
Thickness shift on refinement: 0.0005 nm
Relative gain shift on refinement: 8.4e-05
Image-force lowering at optimum, oxide ignored: 0.0189 eV
Depletion-charge drop at optimum, upper bound: 0.0103 eV
Depletion tunnelling energy E00: 0.00106 eV
Oxide field at optimum, upper bound: 0.65 MV/cm
Current loss if parallel momentum is kept, gap states unchanged: 5.29 times
Optimum at 398 K: 0.3735 nm
Optimum, gap-state density / 3: 0.3116 nm
Optimum, gap-state density x 3: 0.4915 nm
Optimum, oxide offset lower by 1 eV: 0.4771 nm
verified
```
